# Effective gyromagnetic ratio of a rigidly coupled ferrimagnet and its divergence: a program that tests the result

```python
"""
Result under test: two antiparallel, rigidly coupled sublattices precess with
    gamma_eff = M/S,  M = M1 - M2,  S = M1/gamma1 - M2/gamma2,
which has a pole at S = 0 if gamma1 != gamma2; finite exchange caps the
resonance frequency there.
Symbols: M1, M2 sublattice magnetizations; gam1, gam2 gyromagnetic magnitudes;
s1, s2 = M/gamma angular-momentum densities; lam_ex exchange energy density;
K1, K2 uniaxial anisotropy densities; B field along z; alpha Gilbert damping.
Positive frequency = counterclockwise about +z.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def rates(m, M1, M2, gam1, gam2, lam_ex, K1=0.0, K2=0.0, B=0.0, alpha=0.0):
    """Nonlinear Landau-Lifshitz-Gilbert rates of both unit vectors."""
    m1, m2 = m[:3], m[3:]
    h1 = -lam_ex*m2
    h2 = -lam_ex*m1
    h1[2] += M1*B + 2*K1*m1[2]
    h2[2] += M2*B + 2*K2*m2[2]
    t1 = -cross(m1, h1)*gam1/M1
    t2 = -cross(m2, h2)*gam2/M2
    if alpha:
        t1 = (t1 + alpha*cross(m1, t1))/(1 + alpha**2)
        t2 = (t2 + alpha*cross(m2, t2))/(1 + alpha**2)
    return np.concatenate([t1, t2])


def modes(*args, **kw):
    """Signed frequencies from complex-step linearization about m1=+z, m2=-z."""
    step = 1e-20
    A = np.zeros((2, 2), complex)
    for col in range(2):
        m = np.array([0, 0, 1, 0, 0, -1], complex)
        m[3*col] += 1j*step
        d = rates(m, *args, **kw).imag/step
        A[:, col] = [d[0] + 1j*d[1], d[3] + 1j*d[4]]
    w = np.linalg.eigvals(A)/1j
    return w[np.argsort(abs(w))]


def net(M1, M2, gam1, gam2):
    return M1 - M2, M1/gam1 - M2/gam2


# --- Large-angle precession from the full nonlinear equations ---------------
sim = []
for M2 in (0.7, 0.9):
    M, S = net(1.0, M2, 1.0, 0.8)
    field, t_end, tilt = 0.01, 60.0, 0.6
    n0 = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
    sol = solve_ivp(lambda t, m: rates(m, 1.0, M2, 1.0, 0.8, 100.0, B=field),
                    (0, t_end), np.concatenate([n0, -n0]), method="DOP853",
                    rtol=1e-8, atol=1e-10)
    n = sol.y[:3, -1] - sol.y[3:, -1]
    measured = np.arctan2(n[1], n[0])/(field*t_end)
    sim.append((M2, measured, M/S))
    # exchange canting and its fast ripple are below one percent here
    assert abs(measured/(M/S) - 1) < 0.01

# --- Initial field slope without anisotropy, at modest exchange -------------
for p in [(1, 0.7, 1, 0.8), (1, 0.9, 1, 0.8), (1, 0.9, 1, 1)]:
    M, S = net(*p)
    b = 1e-5
    slope = (modes(*p, 3.0, B=b)[0] - modes(*p, 3.0, B=-b)[0]).real/(2*b)
    assert abs(slope/(M/S) - 1) < 1e-5

# --- Rigid limit with anisotropy --------------------------------------------
p = (1.0, 0.7, 1.0, 0.8)
M, S = net(*p)
w = modes(*p, 1e5, K1=0.015, K2=0.01, B=0.02)[0].real
assert abs(w/((M*0.02 + 0.05)/S) - 1) < 1e-3

# --- Square-root field law at angular-momentum compensation -----------------
w = modes(1.0, 0.8, 1.0, 0.8, 1.0, B=1e-6)
assert np.allclose(np.sort(abs(w.real)), np.sqrt(0.2e-6), rtol=0.01)

# --- Damped rigid mode, away from and at compensation -----------------------
for M2 in (0.7, 0.8):
    M, S = net(1.0, M2, 1.0, 0.8)
    a_s = 0.02*(1.0 + M2/0.8)
    w = modes(1.0, M2, 1.0, 0.8, 1e6, K1=0.005, B=0.01, alpha=0.02)[0]
    ref = (M*0.01 + 0.01)/(S - 1j*a_s)
    assert abs(w - ref) < 2e-3*abs(ref)

# --- Worked example: rough GdFeCo-like film ---------------------------------
mu_B = const.physical_constants["Bohr magneton"][0]
g1, g2 = 2.2, 2.0
gam1, gam2 = g1*mu_B/const.hbar, g2*mu_B/const.hbar
Tc, M10, M20, beta1, beta2 = 500.0, 0.9e6, 1.1e6, 0.4, 0.7
lam_mf, K, B0, alpha = 1e-4, 2e4, 0.1, 0.01
GHz = 2*np.pi*1e9


def sub(T):
    x = 1 - T/Tc
    return M10*x**beta1, M20*x**beta2


def MS(T):
    return net(*sub(T), gam1, gam2)


def film_modes(T, B, damping=0.0):
    M1, M2 = sub(T)
    return modes(M1, M2, gam1, gam2, lam_mf*M1*M2, K1=K, B=B, alpha=damping)


def branch(T, B, sign):
    w = film_modes(T, B).real
    return w[w*sign > 0][0]


db = beta2 - beta1
T_M = Tc*(1 - (M10/M20)**(1/db))
T_A = Tc*(1 - (M10*gam2/(M20*gam1))**(1/db))
assert abs(brentq(lambda T: MS(T)[0], 50, 450) - T_M) < 1e-6
assert abs(brentq(lambda T: MS(T)[1]*1e6, 50, 450) - T_A) < 1e-6

pole = (gam1 - gam2)*(Tc - T_A)/db
for dT in (-0.05, 0.05):
    M, S = MS(T_A + dT)
    assert abs(M/S*dT/pole - 1) < 0.01

rho = 1/(gam1*gam2*lam_mf)
rows, worst = [], 0.0
for T in (200.0, T_M, 280.0, 300.0, 330.0, 350.0, 380.0):
    M1, M2 = sub(T)
    M, S = MS(T)
    s1, s2, L = M1/gam1, M2/gam2, lam_mf*M1*M2
    sign = np.sign(S)
    full = branch(T, B0, sign)
    a1, a2 = M1*B0 + 2*K, -M2*B0
    # full quadratic, then its leading form
    Sc = S - (s2*a1 - s1*a2)/L
    tc = a1 + a2 + a1*a2/L
    root = (-Sc + sign*np.sqrt(Sc**2 + 4*s1*s2/L*tc))/(2*s1*s2/L)
    assert abs(root/full - 1) < 1e-6
    tau = M*B0 + 2*K
    lead = 2*tau/(S + sign*np.sqrt(S**2 + 4*rho*tau))
    worst = max(worst, abs(lead/full - 1))
    slope = (branch(T, B0 + 1e-3, sign) - branch(T, B0 - 1e-3, sign))/2e-3
    rows.append((T, M/1e3, S*1e7, M/S/GHz, tau/S/GHz, full/GHz, slope/GHz))
# dropped terms are of relative order gamma*B/omega and K/(s*omega)
assert worst < 0.10

M1A, M2A = sub(T_A)
MA, SA = MS(T_A)
sA = M1A/gam1
tauA = MA*B0 + 2*K
cap = np.sqrt(tauA/rho)
up, down = branch(T_A, B0, 1), branch(T_A, B0, -1)
assert abs(cap/up - 1) < 0.10 and abs(-cap/down - 1) < 0.10
w0 = np.sqrt(2*K/rho)
slope_formula = (gam1 + gam2)/2 + MA/(2*rho*w0)
slope_full = (branch(T_A, 1e-3, 1) - branch(T_A, -1e-3, 1))/2e-3
# dropped terms are of relative order K/(s*omega)
assert abs(slope_formula/slope_full - 1) < 0.05

dSdT = sA*db/(Tc - T_A)
slope_num = (MS(T_A + 0.01)[1] - MS(T_A - 0.01)[1])/0.02
assert abs(dSdT/slope_num - 1) < 1e-4
window = 2*np.sqrt(rho*tauA)/dSdT
window_iso = 2*np.sqrt(rho*MA*B0)/dSdT
a_s = 2*alpha*sA
damped = film_modes(T_A, B0, alpha)
damped = damped[damped.real > 0][0]
# same dropped terms as in the undamped leading form
assert abs(a_s/(2*rho)/damped.imag - 1) < 0.10
B_ex = lam_mf*M1A

print("Reduced-unit simulation: M1=1, gamma1=1, gamma2=0.8 (dimensionless)")
for M2, measured, ref in sim:
    print(f" M2={M2:.1f}: simulated end angle/(B t)={measured:.4f}, M/S={ref:.4f}")
print(f"g FeCo = {g1:.1f}, g Gd = {g2:.1f}; Tc = {Tc:.0f} K")
print(f"M10 = {M10/1e3:.0f} kA/m, M20 = {M20/1e3:.0f} kA/m")
print(f"beta1 = {beta1:.1f}, beta2 = {beta2:.1f}")
print(f"lambda = {lam_mf*1e6:.0f} T per MA/m; K = {K/1e3:.0f} kJ/m3")
print(f"B = {B0:.2f} T; damping alpha = {alpha:.3f}")
print(f"gamma1/2pi = {gam1/GHz:.2f} GHz/T, gamma2/2pi = {gam2/GHz:.2f} GHz/T")
print(f"Magnetization compensation T_M = {T_M:.1f} K")
print(f"Angular-momentum compensation T_A = {T_A:.1f} K")
print(f"Pole strength/2pi = {pole/GHz:.0f} GHz K/T")
print("Columns: T [K], M [kA/m], S [1e-7 J s/m3], gamma_eff/2pi [GHz/T],")
print(" rigid f [GHz], full f [GHz], full df/dB [GHz/T]")
for r in rows:
    v = [x + 0.0 if abs(x) > 1e-6 else 0.0 for x in r]
    print(f" {v[0]:6.1f} {v[1]:7.1f} {v[2]:7.3f} {v[3]:8.2f}"
          f" {v[4]:8.2f} {v[5]:8.2f} {v[6]:8.2f}")
print(f"Largest error of leading quadratic in table = {100*worst:.1f} %")
print("At T_A:")
print(f" M1 = {M1A/1e3:.1f} kA/m, M2 = {M2A/1e3:.1f} kA/m, M = {MA/1e3:.1f} kA/m")
print(f" s1 = s2 = {sA*1e7:.2f} 1e-7 J s/m3")
print(f" exchange density = {lam_mf*M1A*M2A/1e6:.1f} MJ/m3")
print(f" rho = {rho:.3e} J s2/m3; tau = {tauA/1e3:.2f} kJ/m3")
print(f" dS/dT = {dSdT*1e9:.3f} 1e-9 J s/(m3 K)")
print(f" capped f, leading formula = {cap/GHz:.1f} GHz")
print(f" full f, two branches = {up/GHz:.1f} and {down/GHz:.1f} GHz")
print(f" zero-field df/dB: formula {slope_formula/GHz:.1f},"
      f" full {slope_full/GHz:.1f} GHz/T")
print(f" linearized half-window S^2 = 4 rho tau: {window:.1f} K")
print(f" same half-window with K = 0: {window_iso:.1f} K")
print(f" alpha_s = {a_s*1e7:.3f} 1e-7 J s/m3")
print(f" alpha_s/(2 sqrt(rho tau)) = {a_s/(2*np.sqrt(rho*tauA)):.3f}")
print(f" damped full f = {damped.real/GHz:.1f} GHz,"
      f" decay time = {1e12/damped.imag:.2f} ps")
print(f" decay time from 2 rho/alpha_s = {2e12*rho/a_s:.2f} ps")
print(f" shape term mu0 M^2/(2K) = {100*const.mu_0*MA**2/(2*K):.1f} %")
M_hot = MS(380.0)[0]
print(f" shape term at 380 K = {100*const.mu_0*M_hot**2/(2*K):.1f} %")
print(f" exchange field on Gd = {B_ex:.1f} T; B/B_ex = {100*B0/B_ex:.2f} %")
print(f" bound on T_A shift from Gd length change = {B0/B_ex*sA/dSdT:.2f} K")
print("success")
```

Output:

```
Reduced-unit simulation: M1=1, gamma1=1, gamma2=0.8 (dimensionless)
 M2=0.7: simulated end angle/(B t)=2.4002, M/S=2.4000
 M2=0.9: simulated end angle/(B t)=-0.7960, M/S=-0.8000
g FeCo = 2.2, g Gd = 2.0; Tc = 500 K
M10 = 900 kA/m, M20 = 1100 kA/m
beta1 = 0.4, beta2 = 0.7
lambda = 100 T per MA/m; K = 20 kJ/m3
B = 0.10 T; damping alpha = 0.010
gamma1/2pi = 30.79 GHz/T, gamma2/2pi = 27.99 GHz/T
Magnetization compensation T_M = 243.9 K
Angular-momentum compensation T_A = 313.6 K
Pole strength/2pi = 1739 GHz K/T
Columns: T [K], M [kA/m], S [1e-7 J s/m3], gamma_eff/2pi [GHz/T],
 rigid f [GHz], full f [GHz], full df/dB [GHz/T]
  200.0   -35.6  -5.818     9.75    -9.97    -9.42    11.26
  243.9     0.0  -3.560     0.00   -17.88   -15.87     4.98
  280.0    28.9  -1.706   -26.96   -40.00   -28.60    -3.71
  300.0    44.6  -0.687  -103.32  -102.95   -43.23    -8.19
  330.0    67.6   0.824   130.59    90.29    47.64    63.66
  350.0    82.5   1.814    72.33    42.32    33.51    56.26
  380.0   103.5   3.254    50.60    24.62    22.69    46.94
Largest error of leading quadratic in table = 6.5 %
At T_A:
 M1 = 606.5 kA/m, M2 = 551.4 kA/m, M = 55.1 kA/m
 s1 = s2 = 31.35 1e-7 J s/m3
 exchange density = 33.4 MJ/m3
 rho = 2.939e-19 J s2/m3; tau = 45.51 kJ/m3
 dS/dT = 5.045 1e-9 J s/(m3 K)
 capped f, leading formula = 62.6 GHz
 full f, two branches = 66.6 and -58.7 GHz
 zero-field df/dB: formula 69.9, full 69.9 GHz/T
 linearized half-window S^2 = 4 rho tau: 45.8 K
 same half-window with K = 0: 16.0 K
 alpha_s = 0.627 1e-7 J s/m3
 alpha_s/(2 sqrt(rho tau)) = 0.271
 damped full f = 64.3 GHz, decay time = 8.79 ps
 decay time from 2 rho/alpha_s = 9.37 ps
 shape term mu0 M^2/(2K) = 9.6 %
 shape term at 380 K = 33.6 %
 exchange field on Gd = 60.7 T; B/B_ex = 0.16 %
 bound on T_A shift from Gd length change = 1.02 K
success
```
